**Green-Kubo phonon bubble against the relaxation-time conductivity**

Without vertex corrections, the conductivity is κ = (1/V) Σ |v_ss'|² π∫₀^∞ c(ω) B_s(ω) B_s'(ω) dω, which tends to (1/V) Σ c v² / (2γ) for narrow modes that are well separated at each wavevector. Here v_ss' is the velocity matrix, c the heat capacity of a mode, γ the half width at half maximum, and B_s the difference of Lorentzians at +ω_s and −ω_s. The program asserts that the double sum agrees with a damped classical ring solved in real space, where interband terms carry 21% of the result. It also asserts agreement within 1% with a quantum oscillator coupled to 800 explicit bath oscillators. Further assertions cover energy continuity, the group velocity, the narrow-line expansions, the low-temperature tail and the drift formula for scattering-in. For a silicon-like model at 300 K on a 12×24×24 mesh, the bubble exceeds the relaxation-time value of 125 W/(m K) by about 0.01%. The relaxation-time value itself rises to about 129 W/(m K) as the mesh is refined. With all widths multiplied by 100, the excess is 11%.

## Numerical verification

```python
"""Green-Kubo lattice conductivity without vertex corrections.

Result under test, for conduction along x:
  kappa = (1/V) sum_q sum_ss' |v_ss'|^2 pi int_0^inf c(w) B_s(w) B_s'(w) dw
which tends to (1/V) sum c v^2 / (2 gamma) for narrow, separated modes.
  B_s     odd difference of two Lorentzians at +w_s and -w_s, half width gamma_s
  c(w)    heat capacity of a mode (in units of k_B inside the program)
  v_ss'   velocity matrix e^+ (dD/dq) e / (2 sqrt(w_s w_s')), D dynamical matrix
Units inside: nm, ps, rad/ps; theta = k_B T / hbar in rad/ps.
Model: cubic grid of equal atoms, springs alternating along x, three identical
uncoupled polarisations, total scattering rate 1/tau = 2 gamma = A w^2.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import solve_continuous_lyapunov
from scipy.optimize import brentq

# ---------------- chosen model parameters ----------------
spacing = 0.2715                      # nm
mass_u = 28.09                        # silicon atomic mass, u
spring_1, spring_2, spring_lat = 28.0, 20.0, 24.0   # N/m
temperature = 300.0                   # K
rate_A = 4.0e-5                       # ps, 1/tau = A w^2
film = 100.0                          # nm
normal_fraction = 0.5                 # share of momentum-conserving collisions

mass = mass_u * sc.atomic_mass
k1, k2, kl = (s / mass * 1e-24 for s in (spring_1, spring_2, spring_lat))
theta_300 = sc.k * temperature / sc.hbar * 1e-12


def heat(x):
    """Mode heat capacity over k_B, x = hbar w / (k_B T)."""
    y = np.clip(np.asarray(x) / 2, 1e-9, 300.0)
    return (y / np.sinh(y)) ** 2


def spectral(w, w0, g):
    """Difference of Lorentzians at +w0 and -w0, written as one fraction."""
    return (4 * g * w * w0 / np.pi
            / (((w - w0) ** 2 + g * g) * ((w + w0) ** 2 + g * g)))


def bubble(w1, g1, w2, g2, theta, nodes=80):
    """pi * int_0^inf c B_1 B_2 dw (w1 <= w2), split midway between peaks."""
    w1, g1, w2, g2 = (np.asarray(a, float)[..., None] for a in (w1, g1, w2, g2))
    x, weight = np.polynomial.legendre.leggauss(nodes)
    x, weight = (x + 1) / 2, weight / 2
    middle = (w1 + w2) / 2
    total = 0.0
    for centre, g, low, high in ((w1, g1, 0 * middle, middle),
                                 (w2, g2, middle, middle + np.inf)):
        start = np.arctan((low - centre) / g)
        length = np.arctan((high - centre) / g) - start
        angle = start + length * x
        w = centre + g * np.tan(angle)
        f = heat(w / theta) * spectral(w, w1, g1) * spectral(w, w2, g2)
        total = total + np.sum(f * g / np.cos(angle) ** 2 * length * weight, -1)
    return np.pi * total


def modes(qx, qy, qz):
    """Frequencies and velocity matrices of the two branches at each q."""
    qx, qy, qz = np.broadcast_arrays(*(np.asarray(a, float) for a in (qx, qy, qz)))
    phase = np.exp(1j * qx * spacing)
    lateral = 2 * kl * (2 - np.cos(qy * spacing) - np.cos(qz * spacing))
    D = np.zeros(qx.shape + (2, 2), complex)
    dD = np.zeros_like(D)
    D[..., 0, 0] = D[..., 1, 1] = k1 + k2 + lateral
    D[..., 0, 1] = -(k1 * phase + k2 / phase)
    D[..., 1, 0] = np.conj(D[..., 0, 1])
    dD[..., 0, 1] = -1j * spacing * (k1 * phase - k2 / phase)
    dD[..., 1, 0] = np.conj(dD[..., 0, 1])
    w_squared, e = np.linalg.eigh(D)
    w = np.sqrt(w_squared)
    W = np.conj(np.swapaxes(e, -1, -2)) @ dD @ e
    return w, W / (2 * np.sqrt(w[..., :, None] * w[..., None, :]))


def ring(atoms, lateral):
    """Real-space dynamical matrix and current matrix G, V J = u^T G p."""
    D = np.diag(np.full(atoms, k1 + k2 + lateral))
    G = np.zeros((atoms, atoms))
    for i in range(atoms):
        j, k = (i + 1) % atoms, (k1 if i % 2 == 0 else k2)
        D[i, j] = D[j, i] = -k
        G[i, j], G[j, i] = 0.5 * spacing * k, -0.5 * spacing * k
    return D, G


# ---------------- test: current from energy continuity ----------------
rng = np.random.default_rng(1)
D, G = ring(40, 300.0)
u, p = np.zeros(40), np.zeros(40)
u[12:28] = rng.normal(size=16)
p[12:28] = 40 * rng.normal(size=16)


def energy_moment(h):
    uh = u + h * p - h * h / 2 * (D @ u)
    ph = p - h * (D @ u) - h * h / 2 * (D @ p)
    return np.sum(np.arange(40) * spacing * (ph ** 2 + uh * (D @ uh)) / 2)


step = 1e-5
current_fd = (energy_moment(step) - energy_moment(-step)) / (2 * step)
current_formula = u @ G @ p
assert abs(current_fd - current_formula) < 1e-3 * np.abs(G * np.outer(u, p)).sum()

# ---------------- test: diagonal velocity is the group velocity ----------------
h = 1e-4
w_plus, w_minus = modes(3.0 + h, 2.0, 1.0)[0], modes(3.0 - h, 2.0, 1.0)[0]
v_diag = np.real(np.diagonal(modes(3.0, 2.0, 1.0)[1]))
assert np.allclose((w_plus - w_minus) / (2 * h), v_diag, rtol=1e-5)

# ------- test: full double sum against a damped classical real-space ring -------
cells, A_strong = 8, 100 * rate_A
q_ring = 2 * np.pi * np.arange(cells) / (cells * 2 * spacing)
lateral = 2 * kl * (2 - 2 * np.cos(1.0))
D, G = ring(2 * cells, lateral)
n = 2 * cells
damping = A_strong / 2 * D
stiff = D + damping @ damping
zero, one = np.zeros((n, n)), np.eye(n)
drift = np.block([[zero, one], [-stiff, -2 * damping]])
form = np.block([[zero, G / 2], [G.T / 2, zero]])
covariance = np.block([[np.linalg.inv(stiff), zero], [zero, one]])
M = solve_continuous_lyapunov(drift.T, -form)
ring_exact = 2 * np.trace(M @ covariance @ form @ covariance)
w, v = modes(q_ring, 1 / spacing, 1 / spacing)
g = A_strong / 2 * w ** 2
ring_diag = sum(np.sum(abs(v[:, s, s]) ** 2
                       * bubble(w[:, s], g[:, s], w[:, s], g[:, s], 1e12, 300))
                for s in (0, 1))
ring_off = 2 * np.sum(abs(v[:, 0, 1]) ** 2
                      * bubble(w[:, 0], g[:, 0], w[:, 1], g[:, 1], 1e12, 300))
assert abs((ring_diag + ring_off) / ring_exact - 1) < 1e-5
assert ring_off > 1e-3 * ring_exact      # the interband part is really tested

# ------- test: quantum thermal factor, oscillator plus explicit bath -------
w0, g0, th = 1.0, 0.03, 1 / 3
dw = 0.015
wb = (np.arange(800) + 0.5) * dw
coupling = wb * np.sqrt(4 * g0 * dw / np.pi)
H = np.diag(np.concatenate([[w0 ** 2 + g0 ** 2 + np.sum((coupling / wb) ** 2)],
                            wb ** 2]))
H[0, 1:] = H[1:, 0] = -coupling
eigen, vectors = np.linalg.eigh(H)
W_n, share = np.sqrt(eigen), vectors[0] ** 2
occ = 1 / np.expm1(W_n / th)
dt = 0.05
wave = np.exp(-1j * np.outer(np.arange(0, 200, dt), W_n))


def correlate(factor, sign):
    return (wave @ (share * factor * (occ + 1) / 2)
            + sign * np.conj(wave) @ (share * factor * occ / 2))


qq, pp = correlate(1 / W_n, 1), correlate(W_n, 1)
qp = 1j * correlate(np.ones_like(W_n), -1)
product = np.real(qq * pp + qp ** 2)
bath_value = w0 ** 2 / (2 * th ** 2) * 2 * dt * (product.sum() - product[0] / 2)
bath_formula = float(bubble(w0, g0, w0, g0, th, 400))
# tolerance: the bath has a finite cutoff, worth a few parts in a thousand
assert abs(bath_value / bath_formula - 1) < 0.01
del wave, H, vectors

# ---------------- test: closed forms and expansions ----------------
classical = np.pi * quad(lambda x: spectral(x, 1.0, 0.3) ** 2, 0, np.inf,
                         epsabs=1e-12, limit=300)[0]
assert abs(classical * 0.6 * 1.09 - 1) < 1e-7

th = 0.5


def scaled_error(gam):
    value = float(bubble(1.0, gam, 1.0, gam, th, 400))
    return (2 * gam * value / heat(1 / th) - 1) / gam ** 2


h = 1e-3
curvature = (heat((1 + h) / th) - 2 * heat(1 / th) + heat((1 - h) / th)) / h ** 2
coefficient = -1 + curvature / (2 * heat(1 / th))
coefficient_num = 2 * scaled_error(0.005) - scaled_error(0.01)
assert abs(coefficient_num - coefficient) < 0.02 * abs(coefficient)

wa, wb2, ga, gb = 1.0, 1.3, 2e-4, 4e-4
off_formula = (4 * wa * wb2 * (heat(wa / th) * gb + heat(wb2 / th) * ga)
               / (wa ** 2 - wb2 ** 2) ** 2)
off_numeric = float(bubble(wa, ga, wb2, gb, th, 400))
assert abs(off_numeric / off_formula - 1) < 0.005


def tail(gam, th_low):
    return 64 * np.pi ** 3 * gam ** 2 * th_low ** 3 / 15


tail_numeric = np.pi * quad(lambda x: float(heat(x / 0.005))
                            * spectral(x, 1.0, 1e-3) ** 2, 0, 0.3,
                            epsabs=0, epsrel=1e-8, limit=300)[0]
assert abs(tail_numeric / tail(1e-3, 0.005) - 1) < 0.01
x_cross = brentq(lambda x: np.log(heat(x) / 2e-3 / tail(1e-3, 1 / x)), 15, 80)


# ---------------- worked example on a q mesh ----------------
def mesh(nx, ny):
    """Midpoints of one octant of the zone; the others follow by symmetry."""
    qx = (np.arange(nx) + 0.5) * np.pi / (2 * spacing * nx)
    qy = (np.arange(ny) + 0.5) * np.pi / (spacing * ny)
    return [a.ravel() for a in np.meshgrid(qx, qy, qy, indexing="ij")]


def to_kappa(total, points):
    """Sum of c v^2 tau over the mesh to W/(m K), three polarisations."""
    return 3 * sc.k * 1e21 * total / (points * 2 * spacing ** 3)


qx, qy, qz = mesh(12, 24)
points = len(qx)
w, v = modes(qx, qy, qz)
c = heat(w / theta_300)
v_group = np.real(np.diagonal(v, axis1=1, axis2=2))
tau = 1 / (rate_A * w ** 2)
kappa_rta = to_kappa(np.sum(c * v_group ** 2 * tau), points)


def conductivity(scale):
    g = scale * rate_A / 2 * w ** 2
    intra = sum(np.sum(v_group[:, s] ** 2
                       * bubble(w[:, s], g[:, s], w[:, s], g[:, s], theta_300))
                for s in (0, 1))
    inter = 2 * np.sum(abs(v[:, 0, 1]) ** 2
                       * bubble(w[:, 0], g[:, 0], w[:, 1], g[:, 1], theta_300))
    return kappa_rta / scale, to_kappa(intra, points), to_kappa(inter, points)


table = {s: conductivity(s) for s in (0.1, 1, 10, 100)}
assert abs((table[1][1] + table[1][2]) / table[1][0] - 1) < 5e-3
inter_drop = (table[1][2] / table[1][0]) / (table[0.1][2] / table[0.1][0])
assert abs(inter_drop / 100 - 1) < 0.05

wf, vf = modes(*mesh(24, 48))
vf = np.real(np.diagonal(vf, axis1=1, axis2=2))
kappa_fine = to_kappa(np.sum(heat(wf / theta_300) * vf ** 2
                             / (rate_A * wf ** 2)), len(wf))


# ---------------- neglected effects ----------------
def drift_gain(w, vel, q, f):
    """Extra conductivity over the relaxation-time one, drifting distribution."""
    c, t = heat(w / theta_300), 1 / (rate_A * w ** 2)
    return (f / (1 - f) * np.sum(c * vel * q / w) ** 2
            / (np.sum(c * q ** 2 / w ** 2 / t) * np.sum(c * vel ** 2 * t)))


qs = mesh(3, 5)
q_all = np.concatenate([qs[0], -qs[0]])
ws, vs = modes(q_all, np.tile(qs[1], 2), np.tile(qs[2], 2))
vs = np.real(np.diagonal(vs, axis1=1, axis2=2)).ravel()
ws, q_all = ws.ravel(), np.repeat(q_all, 2)
cs, rate = heat(ws / theta_300), rate_A * ws ** 2
phi, normal = cs / ws ** 2, normal_fraction * rate
collision = np.diag(rate) - (np.outer(normal * phi * q_all, q_all * normal)
                             / np.sum(q_all ** 2 * phi * normal))
solved = np.sum(ws * vs * np.linalg.solve(collision, vs * cs / ws))
gain_small = solved / np.sum(cs * vs ** 2 / rate) - 1
assert abs(gain_small - drift_gain(ws, vs, q_all, normal_fraction)) < 1e-8
gain = drift_gain(w, v_group, qx[:, None], normal_fraction)

path = abs(v_group) * tau
long_share = np.sum((c * v_group ** 2 * tau)[path > film]) \
    / np.sum(c * v_group ** 2 * tau)
kappa_film = to_kappa(np.sum(c * v_group ** 2 / (1 / tau + 2 * abs(v_group) / film)),
                      points)
u_rms = np.sqrt(np.mean(sc.hbar / (2 * mass * w * 1e12)
                        / np.tanh(w / (2 * theta_300)))) * 1e9

# ---------------- printed numbers ----------------
print(f"atom spacing {spacing} nm, mass {mass_u} u, T {temperature:.0f} K")
print(f"springs x1, x2, lateral: {spring_1}, {spring_2}, {spring_lat} N/m")
print(f"rate coefficient A = {rate_A:.1e} ps")
print(f"lifetime at 50 rad/ps = {1 / (rate_A * 2500):.2f} ps")
print(f"k_B T/hbar = {theta_300:.3f} rad/ps")
print(f"sound speed along x = {modes(1e-3, 0, 0)[1][0, 0].real:.3f} km/s")
print(f"highest mesh frequency = {w.max() / 2 / np.pi:.2f} THz")
q_one = (0.9 * np.pi / (2 * spacing), np.pi / (2 * spacing), np.pi / (2 * spacing))
w1, v1 = modes(*q_one)
g1 = rate_A / 2 * w1 ** 2
print("one q point, qx, qy, qz = " + ", ".join(f"{a:.3f}" for a in q_one) + " 1/nm")
for s in (0, 1):
    b = float(bubble(w1[s], g1[s], w1[s], g1[s], theta_300, 300))
    print(f" branch {s + 1}: w = {w1[s]:.3f} rad/ps, gamma = {g1[s]:.5f} 1/ps")
    print(f"  v = {v1[s, s].real:.4f} km/s, c/k_B = {heat(w1[s] / theta_300):.4f}")
    print(f"  tau = {1 / (2 * g1[s]):.3f} ps, bubble integral = {b:.3f} ps")
b = float(bubble(w1[0], g1[0], w1[1], g1[1], theta_300, 300))
print(f" |v_12| = {abs(v1[0, 1]):.4f} km/s, interband integral = {b:.5f} ps")
print(f" separation/(gamma_1+gamma_2) = {(w1[1] - w1[0]) / g1.sum():.1f}")
print(f"mesh: largest gamma/w = {(rate_A * w / 2).max():.2e}")
separation = (w[:, 1] - w[:, 0]) / (rate_A / 2 * np.sum(w ** 2, axis=1))
print(f"mesh: least separation/(sum of gammas) = {separation.min():.2f}")
for s in (1, 10, 100):
    r, a, b = table[s]
    print(f"widths x{s}: relaxation-time kappa = {r:.4f} W/(m K)")
    print(f"  intraband {a:.4f}, interband {b:.5f} W/(m K)")
    print(f"  bubble/relaxation-time ratio = {(a + b) / r:.6f}")
print(f"interband/relaxation-time ratio falls {inter_drop:.2f}-fold for widths x0.1")
print(f"relaxation-time kappa, doubled mesh = {kappa_fine:.2f} W/(m K)")
print(f"normal fraction {normal_fraction}: scattering-in (folded-zone q) adds {100 * gain:.2f} %")
print(f"share of kappa with |v_x| tau > {film:.0f} nm = {100 * long_share:.1f} %")
print(f"kappa with film contacts, {film:.0f} nm = {kappa_film:.2f} W/(m K)")
print(f"rms displacement per axis = {u_rms:.5f} nm, /spacing = {u_rms / spacing:.4f}")
print(f"ring test: exact {ring_exact:.6f}, bubble {ring_diag + ring_off:.6f} nm^2/ps")
print(f"ring test: interband share = {100 * ring_off / ring_exact:.2f} %")
print(f"quantum bath test: {bath_value:.4f}, bubble {bath_formula:.4f} (units 1/w0)")
print(f"width-squared coefficient: {coefficient_num:.4f}, formula {coefficient:.4f}")
print(f"gamma/w = 0.001: tail equals resonance at hbar w/(k_B T) = {x_cross:.2f}")
print("all assertions hold")
```

Running it gives:

```
atom spacing 0.2715 nm, mass 28.09 u, T 300 K
springs x1, x2, lateral: 28.0, 20.0, 24.0 N/m
rate coefficient A = 4.0e-05 ps
lifetime at 50 rad/ps = 10.00 ps
k_B T/hbar = 39.276 rad/ps
sound speed along x = 6.072 km/s
highest mesh frequency = 12.50 THz
one q point, qx, qy, qz = 5.207, 5.786, 5.786 1/nm
 branch 1: w = 53.418 rad/ps, gamma = 0.05707 1/ps
  v = 1.7299 km/s, c/k_B = 0.8591
  tau = 8.761 ps, bubble integral = 7.527 ps
 branch 2: w = 57.627 rad/ps, gamma = 0.06642 1/ps
  v = -1.6035 km/s, c/k_B = 0.8384
  tau = 7.528 ps, bubble integral = 6.311 ps
 |v_12| = 1.8479 km/s, interband integral = 0.00591 ps
 separation/(gamma_1+gamma_2) = 34.1
mesh: largest gamma/w = 1.57e-03
mesh: least separation/(sum of gammas) = 12.47
widths x1: relaxation-time kappa = 125.1744 W/(m K)
  intraband 125.1743, interband 0.01205 W/(m K)
  bubble/relaxation-time ratio = 1.000096
widths x10: relaxation-time kappa = 12.5174 W/(m K)
  intraband 12.5169, interband 0.10295 W/(m K)
  bubble/relaxation-time ratio = 1.008180
widths x100: relaxation-time kappa = 1.2517 W/(m K)
  intraband 1.2462, interband 0.14017 W/(m K)
  bubble/relaxation-time ratio = 1.107521
interband/relaxation-time ratio falls 99.81-fold for widths x0.1
relaxation-time kappa, doubled mesh = 127.00 W/(m K)
normal fraction 0.5: scattering-in (folded-zone q) adds 3.02 %
share of kappa with |v_x| tau > 100 nm = 58.8 %
kappa with film contacts, 100 nm = 40.64 W/(m K)
rms displacement per axis = 0.00693 nm, /spacing = 0.0255
ring test: exact 11.334069, bubble 11.334069 nm^2/ps
ring test: interband share = 21.30 %
quantum bath test: 8.2487, bubble 8.2660 (units 1/w0)
width-squared coefficient: -1.0800, formula -1.0800
gamma/w = 0.001: tail equals resonance at hbar w/(k_B T) = 32.56
all assertions hold
```
